# Square-Root Threshold Singularity of Specular Reflectance from a Grating: verification in Python

```python
"""
Result under test: at the threshold of diffraction order -1 in air, the
specular TE reflectance R of a grating obeys
    R = Rstar - g*Re(C)*sqrt(x)    above threshold (x > 0)
    R = Rstar + g*Im(C)*sqrt(-x)   below threshold (x < 0)
up to O(x), so its spectral slope is generically infinite there.
  x     = (photon energy - threshold energy) / threshold energy
  s     = sine of the incidence angle (fixed);  g = sqrt(2/(1-s))
  C     = conj(rstar) * rho * rho_mirror, amplitudes taken at threshold
  rstar = specular amplitude;  rho = amplitude of order -1
  rho_mirror = rho of the mirrored grating (equal to rho if symmetric)
Time factor exp(-i w t); z points up into air; light comes from above.
Inside the solvers the threshold wavenumber is 1, so the grating
wavenumber is K = 1+s and lengths are multiplied by 2 pi/lambda_t.
"""
import numpy as np
from scipy.constants import h as planck, c as light, e as charge

# ---- example inputs (optical indices are rough typical values) ----
s = 0.75
period = 360.0            # nm
width = 180.0             # nm
height = 150.0            # nm
n_hfo2 = 2.0
n_si = 3.88 + 0.02j
K = 1.0 + s
lam_t = period * (1 + s)  # nm
E_t = planck * light / (lam_t * 1e-9) / charge
unit = 2 * np.pi / lam_t
g = np.sqrt(2 / (1 - s))
q0 = np.sqrt(1 - s**2)


def solve(x, layers, eps_sub, nh=12):
    """Fourier modal solution. layers, bottom first:
    (thickness nm, line permittivity, fill fraction, line centre nm).
    Returns reflected amplitudes, normal wavenumbers, matching matrix."""
    n = np.arange(-nh, nh + 1)
    k = 1.0 + x
    kx = k * s + n * K
    q = np.sqrt(k**2 - kx**2 + 0j)
    dtn = np.diag(-1j * np.sqrt(eps_sub * k**2 - kx**2 + 0j))
    diff = n[:, None] - n[None, :]
    one = np.eye(len(n))
    for thick, eps_line, fill, centre in layers:
        eps = one + (eps_line - 1) * fill * np.sinc(diff * fill) \
            * np.exp(-2j * np.pi * diff * centre / period)
        val, W = np.linalg.eig(k**2 * eps - np.diag(kx**2))
        gam = np.sqrt(val + 0j)
        gam = np.where(gam.imag < 0, -gam, gam)
        P = np.exp(1j * gam * thick * unit)
        Winv = np.linalg.inv(W)
        low = Winv @ dtn @ W
        ig = np.diag(1j * gam)
        refl = np.linalg.solve(ig - low, ig + low)
        X = P[:, None] * refl * P[None, :]
        dtn = W @ ig @ (X - one) @ np.linalg.inv(X + one) @ Winv
    A = np.diag(1j * q) - dtn
    source = np.zeros(len(n), complex)
    source[nh] = 2j * q[nh]
    r = np.linalg.solve(A, source)
    r[nh] -= 1
    return r, q, A


def amps(x, layers, eps_sub, nh=12):
    r = solve(x, layers, eps_sub, nh)[0]
    return r[nh], r[nh - 1]


def refl(x, layers, eps_sub):
    return abs(amps(x, layers, eps_sub)[0])**2


def root_coefficient(side, layers, eps_sub, y=1e-9):
    """Coefficient of sqrt|x| from directly computed reflectances."""
    base = refl(0.0, layers, eps_sub)
    a1 = (refl(side * y, layers, eps_sub) - base) / np.sqrt(y)
    a2 = (refl(4 * side * y, layers, eps_sub) - base) / np.sqrt(4 * y)
    return 2 * a1 - a2


def real_space_amps(eps_line, eps_sub, M=160, J=100):
    """Finite-difference sweep through the line layer at threshold."""
    d = period * unit
    dx = d / M
    dz = height * unit / J
    pos = (np.arange(M) + 0.5) * dx - d / 2
    eps = np.where(abs(pos) < width * unit / 2, eps_line, 1.0)
    n = np.arange(-M // 2, M // 2)
    kx = s + n * K
    phi = np.exp(1j * np.outer(pos, kx))
    back = phi.conj().T / M
    L = np.diag(eps - 2 / dx**2).astype(complex)
    L += (np.eye(M, k=1) + np.eye(M, k=-1)) / dx**2
    L[M - 1, 0] += np.exp(1j * s * d) / dx**2
    L[0, M - 1] += np.exp(-1j * s * d) / dx**2
    sub = phi @ np.diag(-1j * np.sqrt(eps_sub - kx**2 + 0j)) @ back
    one = np.eye(M)
    S = np.linalg.inv(one + dz * sub - dz**2 / 2 * L)
    for _ in range(J - 1):
        S = np.linalg.inv(2 * one - dz**2 * L - S)
    dtn = back @ ((one - S) / dz - dz / 2 * L) @ phi
    q = np.sqrt(1 - kx**2 + 0j)
    source = np.zeros(M, complex)
    source[M // 2] = 2j * q[M // 2]
    E = np.linalg.solve(np.diag(1j * q) - dtn, source)
    return E[M // 2] - 1, E[M // 2 - 1]


eps_h, eps_si = n_hfo2**2, n_si**2
lines = [(height, eps_h, width / period, 0.0)]

# ---- solver check: uniform film against the two-interface formula ----
film = [(height, eps_h, 1.0, 0.0)]
qf, qs = np.sqrt(eps_h - s**2), np.sqrt(eps_si - s**2)
r01, r12 = (q0 - qf) / (q0 + qf), (qf - qs) / (qf + qs)
ph = np.exp(2j * qf * height * unit)
airy = (r01 + r12 * ph) / (1 + r01 * r12 * ph)
assert abs(amps(0.0, film, eps_si)[0] - airy) < 1e-10

# ---- solver check: real-space method and larger Fourier basis ----
rstar, rho = amps(0.0, lines, eps_si)
fd_r, fd_rho = real_space_amps(eps_h, eps_si)
fd_err = max(abs(fd_r - rstar), abs(fd_rho - rho))
assert fd_err < 0.01          # second-order grid error
big = amps(0.0, lines, eps_si, nh=24)
basis_err = max(abs(big[0] - rstar), abs(big[1] - rho))
assert basis_err < 2e-3       # finite Fourier basis

# ---- rank-one formula against direct solution, smooth part frozen ----
_, _, A = solve(0.0, lines, eps_si)
i0, im = 12, 11
G = np.linalg.inv(A)
for q_test in (0.3, 0.3j):
    B = A.copy()
    B[im, im] += 1j * q_test
    direct = 2j * q0 * np.linalg.inv(B)[i0, i0] - 1
    formula = rstar - q_test * rho**2 / (2 * q0) / (1 + 1j * q_test * G[im, im])
    assert abs(direct - formula) < 1e-9

# ---- threshold wavenumber law, from the definition of q ----
for x in (1e-6, -1e-6):
    _, q, _ = solve(x, lines, eps_si)
    assert abs(q[im] / q[i0] / (g * np.sqrt(x + 0j)) - 1) < 1e-4

# ---- main result, symmetric grating ----
C = np.conj(rstar) * rho**2
up_law, down_law = -g * C.real, g * C.imag
up_num = root_coefficient(+1, lines, eps_si)
down_num = root_coefficient(-1, lines, eps_si)
assert abs(up_num - up_law) < 2e-3 * g * abs(C)
assert abs(down_num - down_law) < 2e-3 * g * abs(C)

# ---- slope grows tenfold when detuning shrinks a hundredfold ----
growth = []
for side in (1, -1):
    slopes = []
    for y in (1e-10, 1e-8):
        hi = refl(side * 1.1 * y, lines, eps_si)
        lo = refl(side * 0.9 * y, lines, eps_si)
        slopes.append((hi - lo) / (0.2 * y))
    growth.append(slopes[0] / slopes[1])
    assert abs(growth[-1] - 10) < 0.3

# ---- control: a flat film has no order -1 and no root term ----
assert abs(root_coefficient(+1, film, eps_si)) < 1e-6
assert abs(root_coefficient(-1, film, eps_si)) < 1e-6

# ---- two gratings with an overlay offset: no mirror symmetry ----
offset = 40.0                 # nm


def stack(shift):
    return [(80.0, eps_h, 0.5, 0.0), (50.0, 1.46**2, 1.0, 0.0),
            (80.0, eps_h, 0.5, shift)]


ra, rho_a = amps(0.0, stack(offset), eps_si)
rb, rho_b = amps(0.0, stack(-offset), eps_si)
C_ov = np.conj(ra) * rho_a * rho_b
ov_up = root_coefficient(+1, stack(offset), eps_si)
ov_down = root_coefficient(-1, stack(offset), eps_si)
assert abs(ov_up + g * C_ov.real) < 2e-3 * g * abs(C_ov)
assert abs(ov_down - g * C_ov.imag) < 2e-3 * g * abs(C_ov)
assert abs(ra - rb) < 1e-9                       # specular: even in offset
assert abs(rho_a - rho_b) > 0.01 * abs(rho_a)    # order -1: not even

# ---- lossless total reflector: one flat side, flux balance ----
mirror = -10.0
rm, rho_m = amps(0.0, lines, mirror)
C_m = np.conj(rm) * rho_m**2
assert abs(C_m - abs(rho_m)**2) < 1e-8
assert abs(refl(-0.01, lines, mirror) - 1) < 1e-9
r, q, _ = solve(0.01, lines, mirror)
flux = abs(r[i0])**2 + abs(r[im])**2 * q[im].real / q[i0].real
assert abs(flux - 1) < 1e-9
m_up = root_coefficient(+1, lines, mirror)
assert abs(m_up + g * abs(rho_m)**2) < 2e-3 * g * abs(C_m)


# ---- example in wavelength ----
def R_at(dlam, eps_sub=eps_si, layers=lines):
    return refl(lam_t / (lam_t + dlam) - 1, layers, eps_sub)


def largest_slope(w):
    """Largest slope of R averaged over a box of w nm near threshold."""
    return max(abs(R_at(m + w / 2) - R_at(m - w / 2)) / w
               for m in np.linspace(-w / 2, w / 2, 41))


Rstar = abs(rstar)**2
print(f"period, width, height: {period:.0f}, {width:.0f}, {height:.0f} nm")
print(f"indices HfO2, Si (rough): {n_hfo2:.2f}, {n_si:.2f}")
print(f"incidence: sine {s:.2f}, angle {np.degrees(np.arcsin(s)):.2f} deg")
print(f"threshold: {lam_t:.1f} nm = {E_t:.4f} eV; g = {g:.4f}")
print(f"specular amplitude at threshold: {rstar:.4f}")
print(f"order -1 amplitude at threshold: {rho:.4f}")
print(f"R at threshold: {Rstar:.5f}")
print(f"C = {C:.5f}, phase {np.degrees(np.angle(C)):.1f} deg")
print(f"root coefficient above: law {up_law:.5f}, direct {up_num:.5f}")
print(f"root coefficient below: law {down_law:.5f}, direct {down_num:.5f}")
print(f"above, per sqrt(nm): {up_law / np.sqrt(lam_t):.5f}")
print(f"below, per sqrt(nm): {down_law / np.sqrt(lam_t):.5f}")
print(f"order -1 efficiency coefficient: {g * abs(rho)**2:.5f}")
print(f"slope growth, above and below: {growth[0]:.3f}, {growth[1]:.3f}")
print("wavelength minus threshold (nm), R direct, R leading law:")
for dl in (-1.0, -0.1, -0.01, -0.001, 0.001, 0.01, 0.1, 1.0):
    x = lam_t / (lam_t + dl) - 1
    law = Rstar + (up_law if x > 0 else down_law) * np.sqrt(abs(x))
    print(f"  {dl:+.3f}  {R_at(dl):.5f}  {law:.5f}")
size = g * q0 * np.sqrt(1 / lam_t) * abs(G[im, im])
print(f"|q G_mm| at 1 nm detuning: {size:.4f}")
print(f"real-space check, largest amplitude difference: {fd_err:.1e}")
print(f"basis check, largest amplitude difference: {basis_err:.1e}")
print(f"offset stack ({offset:.0f} nm): C = {C_ov:.5f}")
print(f"  |order -1| for + and - offset: {abs(rho_a):.4f}, {abs(rho_b):.4f}")
print(f"  root coefficients above, below: {ov_up:.5f}, {ov_down:.5f}")
print(f"total reflector (permittivity {mirror:.0f}): above {m_up:.4f}")

# ---- size of what the ideal model neglects ----
band, half_angle, target = 1.0, 0.5, 50.0     # nm, deg, micrometre
th, da = np.arcsin(s), np.radians(half_angle)
blur_angle = period * (np.sin(th + da) - np.sin(th - da))
blur_target = period * lam_t / (target * 1000)
print("neglected effects (instrument values are rough):")
for name, w in ((f"bandwidth {band:.1f} nm", band),
                (f"half-angle {half_angle:.1f} deg", blur_angle),
                (f"target {target:.0f} um", blur_target)):
    print(f"  {name}: blur {w:.2f} nm, box slope {largest_slope(w):.4f} /nm")
air = 2.7e-4
print(f"  air index excess {air:.1e}: threshold shift {air * lam_t:.2f} nm")
dn = 0.002
d_si = abs(R_at(0.0, (n_si + dn)**2) - Rstar)
print(f"  Si index change {dn} (about 1 nm): R changes {d_si:.1e}")
kappa = 0.001
lossy = [(height, (n_hfo2 + 1j * kappa)**2, width / period, 0.0)]
d_loss = abs(R_at(0.0, eps_si, lossy) - Rstar)
print(f"  HfO2 extinction {kappa}: R changes {d_loss:.1e}")
sub_thr = [period * (n_si.real + sg * s) / m
           for sg in (1, -1) for m in range(1, 12)]
near = min(sub_thr, key=lambda v: abs(v - lam_t))
print(f"  nearest (damped) order threshold in Si: {near:.1f} nm")
print("all good")
```

Output:

```
period, width, height: 360, 180, 150 nm
indices HfO2, Si (rough): 2.00, 3.88+0.02j
incidence: sine 0.75, angle 48.59 deg
threshold: 630.0 nm = 1.9680 eV; g = 2.8284
specular amplitude at threshold: -0.0328-0.1729j
order -1 amplitude at threshold: -0.9544+0.5398j
R at threshold: 0.03099
C = 0.15786+0.14097j, phase 41.8 deg
root coefficient above: law -0.44650, direct -0.44650
root coefficient below: law 0.39872, direct 0.39872
above, per sqrt(nm): -0.01779
below, per sqrt(nm): 0.01589
order -1 efficiency coefficient: 3.40050
slope growth, above and below: 10.012, 9.988
wavelength minus threshold (nm), R direct, R leading law:
  -1.000  0.01747  0.01319
  -0.100  0.02583  0.02536
  -0.010  0.02926  0.02921
  -0.001  0.03043  0.03043
  +0.001  0.03150  0.03149
  +0.010  0.03262  0.03258
  +0.100  0.03645  0.03601
  +1.000  0.05132  0.04686
|q G_mm| at 1 nm detuning: 0.1211
real-space check, largest amplitude difference: 3.0e-04
basis check, largest amplitude difference: 9.7e-05
offset stack (40 nm): C = 0.08517-0.15267j
  |order -1| for + and - offset: 0.7284, 0.4496
  root coefficients above, below: -0.24091, -0.43183
total reflector (permittivity -10): above -14.7075
neglected effects (instrument values are rough):
  bandwidth 1.0 nm: blur 1.00 nm, box slope 0.0248 /nm
  half-angle 0.5 deg: blur 4.16 nm, box slope 0.0137 /nm
  target 50 um: blur 4.54 nm, box slope 0.0132 /nm
  air index excess 2.7e-04: threshold shift 0.17 nm
  Si index change 0.002 (about 1 nm): R changes 4.6e-05
  HfO2 extinction 0.001: R changes 1.3e-04
  nearest (damped) order threshold in Si: 563.4 nm
all good
```
